# The Doppler S Parameter as a Trapping-Weighted Average: a program that tests the result

```python
"""
Result under test: the Doppler line parameter S of annihilating positrons is
    S = (lambda_b*S_b + kappa*S_d) / (lambda_b + kappa),  kappa = mu*C,
where lambda_b is the bulk annihilation rate, kappa the trapping rate, mu the
trapping coefficient, C the defect density, and S_b, S_d the values of S for
annihilation in the bulk and in the defect. S = central counts / total counts.
Internal units: ns, nm, keV; defect densities in cm^-3.
The silicon inputs are rough typical values; the line shapes are a model.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.signal import fftconvolve
from scipy.special import erf, ndtr

# ---------------------------------------------------------------- inputs
tau_b, tau_d = 0.218, 0.300            # ns
lam_b, lam_d = 1 / tau_b, 1 / tau_d    # 1/ns
atom_density = 5.0e22                  # cm^-3
mu_atomic = 1.0e6                      # 1/ns per unit atomic fraction
mu = mu_atomic / atom_density          # cm^3/ns
density = 2.0e17                       # cm^-3
kappa = mu * density                   # 1/ns
temperature = 300.0                    # K
diffusion = 2.5e5                      # nm^2/ns, equal to 2.5 cm^2/s
layer = 2000.0                         # nm, damaged depth
beam_energy = 12.0                     # keV
mass_density = 2.33                    # g/cm^3
trap_radius = 0.3                      # nm
thermal_time = 0.005                   # ns
surface_ratio = 0.96                   # S_surface / S_b
fwhm = 1.2                             # keV, detector resolution
sigma = fwhm / (2 * np.sqrt(2 * np.log(2)))
core_sigma = 2.5                       # keV, core part of the line
central, total = 0.75, 4.25            # keV, half-widths of the windows

# free-electron half-width of the valence line: c*hbar*k_F/2
k_fermi = (3 * np.pi**2 * 4 * atom_density * 1e6) ** (1 / 3)
half_b = const.hbar * k_fermi * const.c / 2 / const.e / 1e3
half_d = 0.975 * half_b
line_b = (half_b, 0.08)                # valence half-width, core fraction
line_d = (half_d, 0.06)


def window_fraction(line, w):
    """Fraction of one blurred line inside |shift| < w, by quadrature."""
    half, core = line

    def integrand(e):
        seen = ndtr((w - e) / sigma) - ndtr((-w - e) / sigma)
        return 0.75 / half * (1 - (e / half) ** 2) * seen
    valence = quad(integrand, -half, half, epsabs=1e-12)[0]
    core_part = erf(w / np.sqrt(2 * (core_sigma**2 + sigma**2)))
    return (1 - core) * valence + core * core_part


def annihilated_fractions(trap_rates, trap_lambdas, escape_rates):
    """Integrate the rate equations; return fractions [bulk, traps...]."""
    k = np.array(trap_rates, float)
    lam = np.array(trap_lambdas, float)
    esc = np.array(escape_rates, float)
    m = len(k) + 1

    def rhs(_, y):
        nb, nt = y[0], y[1:m]
        dnb = -(lam_b + k.sum()) * nb + (esc * nt).sum()
        dnt = k * nb - (lam + esc) * nt
        return np.concatenate(([dnb], dnt, [lam_b * nb], lam * nt))
    start = np.zeros(2 * m)
    start[0] = 1.0
    sol = solve_ivp(rhs, (0, 20), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    return sol.y[m:, -1]


def inferred_density(s):
    return lam_b * (s - S_b) / (S_d - s) / mu


# ------------------------------------------------ derived formula
eta = kappa / (lam_b + kappa)
T_b, T_d = window_fraction(line_b, total), window_fraction(line_d, total)
S_b = window_fraction(line_b, central) / T_b
S_d = window_fraction(line_d, central) / T_d
S_formula = (lam_b * S_b + kappa * S_d) / (lam_b + kappa)

# ------------------------------------------------ photon kinematics
mc2 = const.m_e * const.c**2 / const.e / 1e3
pair_pc, pair_energy = 2 * half_b, 2 * mc2
beta = pair_pc / pair_energy
for cos_rest in (-0.8, 0.0, 0.6, 1.0):
    # gamma times half the invariant mass equals half the pair energy
    photon = pair_energy / 2 * (1 + beta * cos_rest)
    cos_lab = (cos_rest + beta) / (1 + beta * cos_rest)
    # second-order term is about (pc)^2/(4 mc^2), below 0.01 keV
    assert abs((photon - mc2) - pair_pc * cos_lab / 2) < 0.01

# ------------------------------------------------ rate equations
for k in (0.1, kappa, 40.0):
    for ld in (lam_d, 0.5 * lam_d * 2.5):
        frac = annihilated_fractions([k], [ld], [0.0])
        assert abs(frac[1] - k / (lam_b + k)) < 1e-7
frac = annihilated_fractions([2.0, 3.0], [3.3, 2.2], [0.0, 0.0])
assert np.allclose(frac, np.array([lam_b, 2.0, 3.0]) / (lam_b + 5.0),
                   atol=1e-7)
escape_test = 2.0
frac = annihilated_fractions([kappa], [lam_d], [escape_test])
k_eff = kappa * lam_d / (lam_d + escape_test)
assert abs(frac[1] - k_eff / (lam_b + k_eff)) < 1e-7
assert abs(frac[1] - eta) > 0.05

# ------------------------------------------------ mixing whole spectra
step = 0.002
energy = np.arange(-12500, 12501) * step
blur = np.exp(-energy**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


def spectrum(line):
    half, core = line
    valence = 0.75 / half * np.maximum(1 - (energy / half) ** 2, 0)
    gauss = np.exp(-energy**2 / (2 * core_sigma**2))
    gauss /= core_sigma * np.sqrt(2 * np.pi)
    raw = (1 - core) * valence + core * gauss
    return fftconvolve(raw, blur, mode="same") * step


def counts(spec, w):
    inside = np.abs(energy) <= w + step / 10
    return trapezoid(spec[inside], energy[inside])


weights = annihilated_fractions([kappa], [lam_d], [0.0])
mixed = weights[0] * spectrum(line_b) + weights[1] * spectrum(line_d)
S_mixed = counts(mixed, central) / counts(mixed, total)
S_window = ((1 - eta) * T_b * S_b + eta * T_d * S_d) / (
    (1 - eta) * T_b + eta * T_d)
assert abs(S_mixed - S_window) < 1e-5       # grid error of order step^2
assert abs(S_mixed - S_formula) < 1e-4      # nearly equal total fractions
assert abs(inferred_density(S_mixed) / density - 1) < 0.01
time_share = eta * tau_d / ((1 - eta) * tau_b + eta * tau_d)
S_time = (1 - time_share) * S_b + time_share * S_d
assert abs(S_mixed - S_time) > 5e-4         # time weighting is wrong

# a contrasting pair of lines and a narrow total window
line_x, narrow = (half_b, 0.60), 2.0
tb, tx = window_fraction(line_b, narrow), window_fraction(line_x, narrow)
sb = window_fraction(line_b, central) / tb
sx = window_fraction(line_x, central) / tx
mixed_x = weights[0] * spectrum(line_b) + weights[1] * spectrum(line_x)
s_direct = counts(mixed_x, central) / counts(mixed_x, narrow)
s_general = ((1 - eta) * tb * sb + eta * tx * sx) / (
    (1 - eta) * tb + eta * tx)
s_simple = (1 - eta) * sb + eta * sx
assert abs(s_direct - s_general) < 1e-5
assert abs(s_direct - s_simple) > 1e-3

# ------------------------------------------------ individual histories
rng = np.random.default_rng(12345)
number = 4_000_000
time_free = rng.exponential(tau_b, number)
time_capture = rng.exponential(1 / kappa, number)
trapped = time_capture < time_free
free_dwell = np.minimum(time_free, time_capture)
trap_dwell = np.where(trapped, rng.exponential(tau_d, number), 0.0)
mean_life = (1 - eta) * tau_b + eta * tau_d
life_mc = free_dwell.mean() + trap_dwell.mean()
share_mc = trap_dwell.mean() / life_mc
eta_mc = trapped.mean()
assert abs(eta_mc - eta) < 0.0015
assert abs(life_mc / mean_life - 1) < 0.003
assert abs(share_mc - time_share) < 0.002
del time_free, time_capture, free_dwell, trap_dwell
# electron momenta fill a sphere; only one component shifts the photon
shift = rng.random(number) ** (1 / 3) * rng.uniform(-1, 1, number)
shift *= np.where(trapped, half_d, half_b)
is_core = rng.random(number) < np.where(trapped, line_d[1], line_b[1])
shift = np.where(is_core, core_sigma * rng.standard_normal(number), shift)
shift += sigma * rng.standard_normal(number)
in_total, in_central = np.abs(shift) < total, np.abs(shift) < central
peak_counts = int(in_total.sum())
S_mc = in_central.sum() / peak_counts
S_error = np.sqrt(S_formula * (1 - S_formula) / peak_counts)
assert abs(S_mc - S_formula) < 4 * S_error
batch_S = (in_central.reshape(400, -1).sum(axis=1)
           / in_total.reshape(400, -1).sum(axis=1))
assert abs(batch_S.std(ddof=1) / (S_error * 20) - 1) < 0.15

relative_error = S_error / ((S_d - S_b) * eta * (1 - eta))
h = 1e-6
slope = (inferred_density(S_formula + h)
         - inferred_density(S_formula - h)) / (2 * h)
assert abs(slope * S_error / density / relative_error - 1) < 1e-4
density_mc = inferred_density(S_mc)
assert abs(density_mc / density - 1) < 5 * relative_error

# ------------------------------------------------ escape from the trap
kT = const.k * temperature
n_quantum = (const.m_e * kT / (2 * np.pi * const.hbar**2)) ** 1.5
box = 50e-9
index = np.arange(-200, 201)
levels = (const.hbar * 2 * np.pi * index / box) ** 2 / (2 * const.m_e)
n_box = (np.exp(-levels / kT).sum() / box) ** 3
assert abs(n_box / n_quantum - 1) < 1e-6
kT_eV = kT / const.e
attempt = mu * n_quantum * 1e-6                 # 1/ns
escape_1eV = attempt * np.exp(-1.0 / kT_eV)
binding_limit = kT_eV * np.log(attempt / (0.01 * lam_d))

# ------------------------------------------------ local depletion
# Continuum diffusion needs a mean free path short against the trap radius.
# Here 3D/v is about 7 nm, so the result is only an order of magnitude.
mu_nm = mu * 1e21                              # nm^3/ns
depletion = mu_nm / (4 * np.pi * diffusion * trap_radius)
for a in (depletion, 1.0):
    # radius in units of the trap radius, unit density at the trap edge
    sol = solve_ivp(lambda r, y: [y[1], -2 * y[1] / r], (1, 1e4),
                    [1.0, a], rtol=1e-9, atol=1e-12)
    assert abs(1 / sol.y[0, -1] - 1 / (1 + a)) < 2e-4

# ------------------------------------------------ surface and finite layer
mean_depth = 40 / mass_density * beam_energy**1.6      # nm
z0 = 2 * mean_depth / np.sqrt(np.pi)


def depth_fractions(thickness):
    """Diffusion with an absorbing surface: surface, bulk, defect parts."""
    dz = 2.0
    edges = np.arange(0, 8000 + dz, dz)
    middle = (edges[1:] + edges[:-1]) / 2
    source = -np.diff(np.exp(-(edges / z0) ** 2))
    trap = np.where(middle < thickness, kappa, 0.0)
    hop = diffusion / dz
    diag = (lam_b + trap) * dz + 2 * hop
    diag[0] += hop              # surface lies half a cell away
    diag[-1] -= hop             # no flux at the far end
    bands = np.zeros((3, len(middle)))
    bands[0, 1:] = bands[2, :-1] = -hop
    bands[1] = diag
    n = solve_banded((1, 1), bands, source)
    return 2 * hop * n[0], (lam_b * n).sum() * dz, (trap * n).sum() * dz


length_bulk = np.sqrt(diffusion / lam_b)
length_layer = np.sqrt(diffusion / (lam_b + kappa))
uniform = depth_fractions(np.inf)
surface_integral = quad(
    lambda z: 2 * z / z0**2 * np.exp(-(z / z0) ** 2 - z / length_layer),
    0, 8000, points=[200, 1000, 3000], limit=200)[0]
assert abs(uniform[0] / surface_integral - 1) < 2e-3
assert abs(uniform[2] / (uniform[1] + uniform[2]) - eta) < 1e-6
f_s, f_b, f_d = depth_fractions(layer)
S_s = surface_ratio * S_b
S_depth = f_s * S_s + f_b * S_b + f_d * S_d
density_depth = inferred_density(S_depth)

# ------------------------------------------------ output
print(f"bulk lifetime, rough input: {tau_b*1e3:.0f} ps")
print(f"defect lifetime, rough input: {tau_d*1e3:.0f} ps")
print(f"bulk annihilation rate: {lam_b:.3f} ns^-1")
print(f"atomic density, rough input: {atom_density:.1e} cm^-3")
print(f"trapping coefficient, rough input: {mu*1e9:.1e} cm^3/s")
print(f"defect density, input: {density:.1e} cm^-3")
print(f"trapping rate: {kappa:.3f} ns^-1")
print(f"trapped fraction eta, formula: {eta:.4f}")
print(f"trapped fraction, histories: {eta_mc:.4f}")
print(f"mean lifetime: {mean_life*1e3:.1f} ps")
print(f"share of time spent in traps: {time_share:.4f}")
print(f"bulk valence half-width: {half_b:.3f} keV")
print(f"defect valence half-width: {half_d:.3f} keV")
print(f"core fractions, bulk and defect: {line_b[1]:.2f}, {line_d[1]:.2f}")
print(f"core standard deviation: {core_sigma:.2f} keV")
print(f"detector resolution FWHM: {fwhm:.2f} keV")
print(f"window half-widths: {central:.2f}, {total:.2f} keV")
print(f"total-window fractions T_b, T_d: {T_b:.5f}, {T_d:.5f}")
print(f"S_b: {S_b:.5f}")
print(f"S_d: {S_d:.5f}")
print(f"S_d/S_b: {S_d/S_b:.4f}")
print(f"S, weighted average: {S_formula:.5f}")
print(f"S, mixed full spectrum: {S_mixed:.5f}")
print(f"S/S_b: {S_formula/S_b:.4f}")
print(f"S with wrong time weights: {S_time:.5f}")
print(f"S shift from unequal T: {S_window-S_formula:.1e}")
print(f"contrast pair S, direct and simple: {s_direct:.4f}, {s_simple:.4f}")
print(f"simulated counts in total window: {peak_counts:d}")
print(f"S, simulated photons: {S_mc:.5f}")
print(f"counting error of S: {S_error:.5f}")
print(f"density from simulated S: {density_mc:.2e} cm^-3")
print(f"relative counting error of density: {100*relative_error:.1f} %")
for wanted in (0.05, 0.50, 0.95):
    needed = lam_b / mu * wanted / (1 - wanted)
    print(f"density for eta = {wanted:.2f}: {needed:.2e} cm^-3")
print(f"temperature: {temperature:.0f} K")
print(f"escape rate at 1 eV binding: {escape_1eV:.1e} ns^-1")
print(f"binding for escape = 1% of lambda_d: {binding_limit:.3f} eV")
print(f"diffusion coefficient, rough: {diffusion*1e-5:.1f} cm^2/s")
print(f"trap radius, rough: {trap_radius:.1f} nm")
print(f"depletion mu/(4 pi D R), continuum estimate: {100*depletion:.2f} %")
print(f"thermalization time, rough: {thermal_time*1e3:.0f} ps")
print(f"kappa times thermalization time: {100*kappa*thermal_time:.1f} %")
print(f"beam energy: {beam_energy:.0f} keV")
print(f"mean implantation depth: {mean_depth:.0f} nm")
print(f"damaged layer thickness: {layer:.0f} nm")
print(f"diffusion length, undamaged: {length_bulk:.0f} nm")
print(f"diffusion length, damaged: {length_layer:.0f} nm")
print(f"surface, bulk, defect parts: {f_s:.4f}, {f_b:.4f}, {f_d:.4f}")
print(f"surface S/S_b, rough input: {surface_ratio:.2f}")
print(f"S with surface and finite layer: {S_depth:.5f}")
print(f"density if these are ignored: {density_depth:.2e} cm^-3")
print(f"bias of that density: {100*(density_depth/density-1):.0f} %")
print("all tests passed")
```

Printed output:

```
bulk lifetime, rough input: 218 ps
defect lifetime, rough input: 300 ps
bulk annihilation rate: 4.587 ns^-1
atomic density, rough input: 5.0e+22 cm^-3
trapping coefficient, rough input: 2.0e-08 cm^3/s
defect density, input: 2.0e+17 cm^-3
trapping rate: 4.000 ns^-1
trapped fraction eta, formula: 0.4658
trapped fraction, histories: 0.4656
mean lifetime: 256.2 ps
share of time spent in traps: 0.5455
bulk valence half-width: 1.785 keV
defect valence half-width: 1.740 keV
core fractions, bulk and defect: 0.08, 0.06
core standard deviation: 2.50 keV
detector resolution FWHM: 1.20 keV
window half-widths: 0.75, 4.25 keV
total-window fractions T_b, T_d: 0.99234, 0.99425
S_b: 0.52159
S_d: 0.53577
S_d/S_b: 1.0272
S, weighted average: 0.52819
S, mixed full spectrum: 0.52820
S/S_b: 1.0127
S with wrong time weights: 0.52932
S shift from unequal T: 6.8e-06
contrast pair S, direct and simple: 0.5245, 0.5206
simulated counts in total window: 3972803
S, simulated photons: 0.52842
counting error of S: 0.00025
density from simulated S: 2.13e+17 cm^-3
relative counting error of density: 7.1 %
density for eta = 0.05: 1.21e+16 cm^-3
density for eta = 0.50: 2.29e+17 cm^-3
density for eta = 0.95: 4.36e+18 cm^-3
temperature: 300 K
escape rate at 1 eV binding: 4.0e-15 ns^-1
binding for escape = 1% of lambda_d: 0.231 eV
diffusion coefficient, rough: 2.5 cm^2/s
trap radius, rough: 0.3 nm
depletion mu/(4 pi D R), continuum estimate: 2.12 %
thermalization time, rough: 5 ps
kappa times thermalization time: 2.0 %
beam energy: 12 keV
mean implantation depth: 915 nm
damaged layer thickness: 2000 nm
diffusion length, undamaged: 233 nm
diffusion length, damaged: 171 nm
surface, bulk, defect parts: 0.0475, 0.5221, 0.4304
surface S/S_b, rough input: 0.96
S with surface and finite layer: 0.52670
density if these are ignored: 1.29e+17 cm^-3
bias of that density: -35 %
all tests passed
```
